# Hydrogen passivation of dangling bonds when the released atoms react again: test program

```python
"""Hydrogen passivation of interface dangling bonds.

Result under test: if each molecule that passivates an active site releases
an atom, and this atom passivates or abstracts with equal rate constants,
the steady state of the atoms gives
    df/dt = -2 K f^2,   f = f0 / (1 + 2 K f0 t).
f: active fraction; K: molecular passivation rate per active site;
k: rate constant of the atoms; N: site density; t: time.
In the tests time is measured in 1/K. The scaled atom concentration is
y = k h / K, with h the atom concentration; 'speed' is the atom relaxation
rate divided by K. 'loss' is atom loss relative to capture by sites.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import ellipk


def hyperbola(time, start=1.0):
    return start / (1 + 2 * start * time)


def leaky_law(time, loss, start=1.0):
    growth = np.exp(loss * time / (1 + loss))
    return 1 / ((1 / start + 2 / loss) * growth - 2 / loss)


def evolve(times, start=1.0, ratio=1.0, loss=0.0, breakup=0.0,
           speed=1e6, rates=None, weights=None):
    """Integrate sites and atoms explicitly; return mean active fraction.

    ratio: passivation/abstraction constant; breakup: thermal bond breaking.
    rates, weights: optional distribution of molecular rates over sites.
    """
    if rates is None:
        rates, weights = np.ones(1), np.ones(1)

    def balance(_, state):
        active, atoms = state[:-1], state[-1]
        mean = weights @ active
        change = (-rates * active - ratio * atoms * active
                  + (atoms + breakup) * (1 - active))
        source = weights @ (rates * active) + breakup * (1 - mean)
        sink = atoms * (ratio * mean + 1 - mean + loss)
        return np.append(change, speed * (source - sink))

    initial = np.append(np.full(len(rates), start), 0.0)
    run = solve_ivp(balance, (0, times[-1]), initial, method="Radau",
                    t_eval=times, rtol=1e-8, atol=1e-12)
    assert run.success
    return weights @ run.y[:-1]


# --- Stochastic simulation of the three elementary reactions ---
rng = np.random.default_rng(7)
sites, speed_mc = 40000, 500.0
active, atoms, clock = sites, 0, 0.0
atom_passivates, atom_abstracts = 0, 0
sample_times, samples = [0.5, 1.5, 4.5], []
while len(samples) < len(sample_times):
    total = active + speed_mc * atoms
    clock += rng.exponential() / total
    while len(samples) < 3 and clock > sample_times[len(samples)]:
        samples.append(active / sites)
    if len(samples) == 3:
        break
    pick = rng.random() * total
    if pick < active:
        active -= 1
        atoms += 1
    elif pick < active + speed_mc * atoms * active / sites:
        active -= 1
        atoms -= 1
        atom_passivates += 1
    else:
        active += 1
        atoms -= 1
        atom_abstracts += 1
samples = np.array(samples)
mc_law = hyperbola(np.array(sample_times))
# Counting noise is about 1.3 % at the last sample.
assert np.all(abs(samples / mc_law - 1) < 0.05)
assert samples[-1] > 5 * np.exp(-sample_times[-1])
share_mc = atom_passivates / (atom_passivates + atom_abstracts)
share_law = (1 - mc_law[-1]) / np.log(1 / mc_law[-1])
assert abs(share_mc - share_law) < 0.015

# --- Steady-state limit, with explicit atoms ---
grid = np.array([0.5, 1.0, 3.0, 10.0, 20.0])
law = hyperbola(grid, 0.8)
assert np.allclose(evolve(grid, 0.8), law, rtol=1e-4)
error_slow = np.max(abs(evolve(grid, 0.8, speed=1e2) - law))
error_fast = np.max(abs(evolve(grid, 0.8, speed=1e3) - law))
assert 8 < error_slow / error_fast < 12

# --- Unequal constants, atom loss and thermal bond breaking ---
for ratio in (0.3, 3.0):
    f = evolve(grid, 0.8, ratio=ratio)
    left = 1 / f - 1 / 0.8 + (ratio - 1) * np.log(0.8 / f)
    assert np.allclose(left, 2 * ratio * grid, rtol=1e-3)
    assert np.max(abs(f / law - 1)) > 0.1
for loss in (0.1, 2.0):
    assert np.allclose(evolve(grid, 0.8, loss=loss),
                       leaky_law(grid, loss, 0.8), rtol=1e-3, atol=1e-9)
short = np.array([1.0, 3.0, 5.0])
assert np.allclose(evolve(short, loss=1e3), np.exp(-short), rtol=0.01)
floor_test = evolve(np.array([100.0, 200.0]), breakup=0.01)[-1]
assert abs(floor_test / (1 - floor_test) - np.sqrt(0.01)) < 1e-4

# --- Diffusive capture by a disc on a reflecting plane: rate 4 D a ---
# Trial flux density 2/(pi sqrt(1-r^2)) for D = a = far concentration = 1.
# It must produce concentration drop 1 everywhere on the disc.
for radius in (0.2, 0.5, 0.8):
    def ring(angle):
        other = np.sin(angle)
        modulus = 4 * radius * other / (radius + other) ** 2
        return 4 * other * ellipk(modulus) / (radius + other) / np.pi ** 2
    split = np.arcsin(radius)
    drop = quad(ring, 0, split)[0] + quad(ring, split, np.pi / 2)[0]
    assert abs(drop - 1) < 1e-5
disc_rate = quad(lambda angle: 4 * np.sin(angle), 0, np.pi / 2)[0]
assert abs(disc_rate - 4) < 1e-10

# --- Example: rough typical inputs for a Si/SiO2 hydrogen anneal ---
temperature, pressure = 530.0, 760.0             # K, Torr
barrier, spread = 1.5, 0.06                      # eV
prefactor, solubility = 1e-7, 0.03               # cm3/s, oxide/gas ratio
density, radius_A = 5e12, 3.0                    # cm^-2, angstrom
thick_nm, thin_nm = 1000.0, 10.0                 # nm
break_barrier, attempt = 2.8, 1e13               # eV, 1/s
diff_atom, diff_molecule, diff_silicon = 1e-5, 3e-8, 3e-7  # cm2/s
hours = np.array([1.0, 4.0, 16.0])
target = 0.01

theta = const.k * temperature / const.e
gas = pressure * const.torr / (const.k * temperature) * 1e-6
dissolved = solubility * gas
constant = prefactor * np.exp(-barrier / theta)
K = constant * dissolved
scaled = K * 3600 * hours
a_cm, L_cm = radius_A * 1e-8, thick_nm * 1e-7
velocity = disc_rate * diff_atom * a_cm * density
loss_thick = diff_atom / L_cm / velocity
loss_thin = diff_atom / (thin_nm * 1e-7) / velocity
pure = hyperbola(scaled)
simple = np.exp(-scaled)
leaky = leaky_law(scaled, loss_thick)
thin = leaky_law(scaled, loss_thin)

# Barrier distribution, integrated on a uniform grid of standard deviations.
z = np.linspace(-6, 6, 61)
weights = np.exp(-z ** 2 / 2)
weights /= weights.sum()
width = spread / theta
rates = np.exp(-width * z)
late = np.array([1e4, 2e4])
all_times = np.concatenate([scaled, late])
spread_all = evolve(all_times, rates=rates, weights=weights)
spread_f = spread_all[:3]
tail_slope = (1 / spread_all[4] - 1 / spread_all[3]) / (late[1] - late[0])
harmonic = np.exp(-width ** 2 / 2)
assert abs(tail_slope / (2 * harmonic) - 1) < 0.01
both = evolve(scaled, loss=loss_thick, rates=rates, weights=weights)

time_pure = (1 / target - 1) / (2 * K) / 3600
time_simple = np.log(1 / target) / K / 3600
time_leaky = ((1 + loss_thick) / loss_thick / K / 3600
              * np.log((1 / target + 2 / loss_thick) / (1 + 2 / loss_thick)))
root = np.sqrt(attempt * np.exp(-break_barrier / theta) / K)
floor = root / (1 + root)
atom_max = K * density / velocity
pairing = (8 * np.pi * diff_atom * a_cm * atom_max ** 2 * L_cm
           / (K * density))
silicon = np.sqrt(diff_silicon / (np.pi * 3600 * hours[0])) / velocity
supply = K * density * L_cm / (diff_molecule * dissolved)
stored = atom_max * L_cm / density


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


def row(label, values):
    print(label + ": " + ", ".join(f"{v:.3g}" for v in values))


print("TESTS (time in 1/K)")
row("Sample times K t", sample_times)
row("Simulated active fraction", samples)
row("Hyperbolic law", mc_law)
row("Exponential exp(-K t)", np.exp(-np.array(sample_times)))
show("Share of atoms that passivate, simulated", share_mc)
show("Share of atoms that passivate, formula", share_law)
show("Steady-state error, atom speed 100 K", error_slow)
show("Steady-state error, atom speed 1000 K", error_fast)
print("EXAMPLE INPUTS (rough typical values)")
show("Temperature", temperature, "K")
show("Hydrogen pressure", pressure, "Torr")
show("Passivation barrier", barrier, "eV")
show("Barrier standard deviation", spread, "eV")
show("Passivation prefactor", prefactor, "cm3/s")
show("Dissolved/gas concentration ratio", solubility)
show("Site density", density, "cm^-2")
show("Capture radius", radius_A, "angstrom")
show("Thick oxide", thick_nm, "nm")
show("Thin oxide", thin_nm, "nm")
show("Bond-breaking barrier", break_barrier, "eV")
show("Bond-breaking attempt rate", attempt, "1/s")
show("Atom diffusivity in oxide", diff_atom, "cm2/s")
show("Molecule diffusivity in oxide", diff_molecule, "cm2/s")
show("Atom diffusivity in silicon", diff_silicon, "cm2/s")
print("EXAMPLE RESULTS")
show("Thermal energy", theta, "eV")
show("Gas concentration", gas, "cm^-3")
show("Dissolved concentration", dissolved, "cm^-3")
show("Molecular rate constant", constant, "cm3/s")
show("K", K, "1/s")
show("1/K", 1 / K / 3600, "h")
row("Anneal times (h)", hours)
row("K t", scaled)
row("Active fraction, hyperbolic", pure)
row("Active fraction, exponential", simple)
row("Active density, hyperbolic (cm^-2)", density * pure)
show("Time to 1 % active, hyperbolic", time_pure, "h")
show("Time to 1 % active, exponential", time_simple, "h")
print("NEGLECTED EFFECTS")
show("Atom loss/capture, thick oxide", loss_thick)
show("Active fraction at crossover, thick oxide", loss_thick / 2)
row("Active fraction with atom loss", leaky)
show("Time to 1 % active with atom loss", time_leaky, "h")
show("Atom loss/capture, thin oxide", loss_thin)
row("Active fraction, thin oxide", thin)
show("Barrier spread / thermal energy", width)
row("Active fraction with barrier spread", spread_f)
show("Late harmonic-mean rate / K", harmonic)
row("Active fraction with spread and loss", both)
show("Floor from bond breaking, identical sites, no atom loss", floor)
show("Atom pairing/production, upper estimate for identical sites", pairing)
show("Entry into silicon/capture at 1 h, constant atom supply", silicon)
show("Relative molecule depletion, upper estimate for identical sites", supply)
show("Stored atoms per site, upper estimate for identical sites", stored)
show("Mean site spacing", 1e7 / np.sqrt(density), "nm")

assert max(floor, pairing, silicon, supply, stored) < 1e-3
print("tests ok")
```

Printed output:

```
TESTS (time in 1/K)
Sample times K t: 0.5, 1.5, 4.5
Simulated active fraction: 0.499, 0.249, 0.102
Hyperbolic law: 0.5, 0.25, 0.1
Exponential exp(-K t): 0.607, 0.223, 0.0111
Share of atoms that passivate, simulated: 0.3896
Share of atoms that passivate, formula: 0.3909
Steady-state error, atom speed 100 K: 0.001136
Steady-state error, atom speed 1000 K: 0.0001135
EXAMPLE INPUTS (rough typical values)
Temperature: 530 K
Hydrogen pressure: 760 Torr
Passivation barrier: 1.5 eV
Barrier standard deviation: 0.06 eV
Passivation prefactor: 1e-07 cm3/s
Dissolved/gas concentration ratio: 0.03
Site density: 5e+12 cm^-2
Capture radius: 3 angstrom
Thick oxide: 1000 nm
Thin oxide: 10 nm
Bond-breaking barrier: 2.8 eV
Bond-breaking attempt rate: 1e+13 1/s
Atom diffusivity in oxide: 1e-05 cm2/s
Molecule diffusivity in oxide: 3e-08 cm2/s
Atom diffusivity in silicon: 3e-07 cm2/s
EXAMPLE RESULTS
Thermal energy: 0.04567 eV
Gas concentration: 1.385e+19 cm^-3
Dissolved concentration: 4.154e+17 cm^-3
Molecular rate constant: 5.451e-22 cm3/s
K: 0.0002264 1/s
1/K: 1.227 h
Anneal times (h): 1, 4, 16
K t: 0.815, 3.26, 13
Active fraction, hyperbolic: 0.38, 0.133, 0.0369
Active fraction, exponential: 0.443, 0.0384, 2.17e-06
Active density, hyperbolic (cm^-2): 1.9e+12, 6.65e+11, 1.85e+11
Time to 1 % active, hyperbolic: 60.72 h
Time to 1 % active, exponential: 5.649 h
NEGLECTED EFFECTS
Atom loss/capture, thick oxide: 0.01667
Active fraction at crossover, thick oxide: 0.008333
Active fraction with atom loss: 0.381, 0.131, 0.0335
Time to 1 % active with atom loss: 44.74 h
Atom loss/capture, thin oxide: 1.667
Active fraction, thin oxide: 0.406, 0.0638, 0.000131
Barrier spread / thermal energy: 1.314
Active fraction with barrier spread: 0.347, 0.16, 0.0606
Late harmonic-mean rate / K: 0.4219
Active fraction with spread and loss: 0.348, 0.159, 0.0583
Floor from bond breaking, identical sites, no atom loss: 1.023e-05
Atom pairing/production, upper estimate for identical sites: 2.371e-08
Entry into silicon/capture at 1 h, constant atom supply: 8.584e-07
Relative molecule depletion, upper estimate for identical sites: 9.085e-06
Stored atoms per site, upper estimate for identical sites: 3.774e-09
Mean site spacing: 4.472 nm
tests ok
```
